# Donor decay averaged over randomly placed acceptors in d dimensions: test program

```python
"""
Donor survival averaged over randomly placed static acceptors in d dimensions.

Result under test (0 < d < 6), with s = t/tau:
    S(t) = exp(-s) * exp(-c * Gamma(1 - d/6) * s**(d/6))
    c    = density * V_d * R0**d, the mean number of acceptors within R0
    V_d  = volume of the unit ball in d dimensions
One acceptor at distance r has the transfer rate (1/tau) * (R0/r)**6.
In the calculations lengths are in units of R0 and times in units of tau.
The law is compared with radial quadrature and with explicit random placement.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import gamma, gammainc, erfcx


def unit_ball_volume(d):
    return np.pi ** (d / 2) / gamma(1 + d / 2)


def shell_integral(s, d, low, high):
    """Integral of d*x**(d-1) * (1 - exp(-s/x**6)) between two radii."""
    value, _ = quad(lambda x: -d * x ** (d - 1) * np.expm1(-s / x ** 6),
                    low, high, epsabs=1e-13, epsrel=1e-10, limit=200)
    return value


def radial_integral(s, d, contact=0.0):
    """The same integral from the closest distance to infinity."""
    middle = max(contact, s ** (1 / 6))
    inner = shell_integral(s, d, contact, middle) if middle > contact else 0.0
    # scaling by the middle radius keeps the infinite range well resolved
    outer = middle ** d * shell_integral(s / middle ** 6, d, 1.0, np.inf)
    return inner + outer


def stretched_exponent(s, d, c):
    return c * gamma(1 - d / 6) * s ** (d / 6)


def sample_total_rates(d, c, rng, frozen_dipoles=False,
                       acceptors=400, samples=20000, chunk=2000):
    """Total transfer rate (units 1/tau) for acceptors placed in a cube."""
    side = (acceptors * unit_ball_volume(d) / c) ** (1 / d)
    totals = []
    for _ in range(samples // chunk):
        pos = rng.uniform(-side / 2, side / 2, (chunk, acceptors, d))
        r2 = np.sum(pos ** 2, axis=2)
        rates = 1 / r2 ** 3
        if frozen_dipoles:  # donor dipole along z, acceptor dipoles isotropic
            dip = rng.normal(size=pos.shape)
            dip /= np.sqrt(np.sum(dip ** 2, axis=2))[:, :, None]
            along = np.sum(dip * pos, axis=2)
            kappa = dip[:, :, 2] - 3 * pos[:, :, 2] * along / r2
            rates = rates * 1.5 * kappa ** 2
        totals.append(rates.sum(axis=1))
    return np.concatenate(totals)


def mean_and_error(values):
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


def check_sampled(values, expected):
    """Four standard errors plus 0.001 for the finite number of acceptors."""
    mean, error = mean_and_error(values)
    assert abs(mean - expected) < 4 * error + 1e-3, (mean, error, expected)
    return mean, error


# ---- model parameters ----
R0_nm = 5.0
tau_ns = 4.0
contact_nm = 1.0
density = {1: 0.05, 2: 0.01, 3: 0.001}   # nm^-d
times_ns = [1.0, 4.0, 16.0]
c_of = {d: density[d] * unit_ball_volume(d) * R0_nm ** d for d in density}
c3 = c_of[3]
b = c3 * gamma(0.5)

print(f"R0 = {R0_nm:.1f} nm, tau = {tau_ns:.1f} ns")

# ---- gamma-function law and its exponent, by quadrature ----
for d in range(1, 6):
    for s in (0.01, 1.0, 10.0):
        direct = radial_integral(s, d)
        assert abs(direct / stretched_exponent(s, d, 1.0) - 1) < 1e-7
    slope = np.log(radial_integral(10.0, d) / radial_integral(0.1, d))
    slope /= np.log(100.0)
    assert abs(slope - d / 6) < 1e-7
    print(f"d={d}: time exponent by quadrature = {slope:.5f}, "
          f"Gamma(1-d/6) = {gamma(1 - d / 6):.5f}")

# ---- divergence at d = 6 ----
for low in (10.0, 20.0, 40.0):
    growth = shell_integral(1.0, 6, low, 2 * low)
    assert abs(growth - 6 * np.log(2)) < 1e-5
print(f"d=6, t=tau: growth per doubling of outer radius = {growth:.4f}")

# ---- finite number of acceptors in a ball, d = 3, t = tau ----
limit = np.exp(-stretched_exponent(1.0, 3, c3))
for number in (10, 100, 1000):
    radius = (number / c3) ** (1 / 3)
    lost = (shell_integral(1.0, 3, 0.0, 1.0)
            + shell_integral(1.0, 3, 1.0, radius)) / radius ** 3
    finite = (1 - lost) ** number
    print(f"N={number}: transfer factor at t=tau, d=3 = {finite:.6f}")
scaled_error = number * np.log(finite / limit)
predicted_error = c3 ** 2 - b ** 2 / 2
assert abs(scaled_error / predicted_error - 1) < 0.01
print(f"N=infinity: transfer factor = {limit:.6f}")
print(f"N*ln(finite/limit) at N={number} = {scaled_error:.4f}, "
      f"predicted {predicted_error:.4f}")

# ---- explicit random placement in one, two and three dimensions ----
rng = np.random.default_rng(12345)
for d in (1, 2, 3):
    total_rates = sample_total_rates(d, c_of[d], rng)
    for t in times_ns:
        s = t / tau_ns
        law = np.exp(-stretched_exponent(s, d, c_of[d]))
        mean, error = check_sampled(np.exp(-total_rates * s), law)
        if t == tau_ns:
            print(f"d={d}: density = {density[d]:.3f} nm^-{d}, "
                  f"c = {c_of[d]:.4f}")
            print(f"  transfer factor at t=tau: law {law:.4f}, "
                  f"sampled {mean:.4f} +- {error:.4f}")
rates_3d = total_rates

# ---- the three-dimensional example ----
print(f"d=3: b = {b:.4f}, b/sqrt(tau) = {b / np.sqrt(tau_ns):.4f} ns^-1/2")
for t in times_ns:
    s = t / tau_ns
    factor = np.exp(-b * np.sqrt(s))
    print(f"t = {t:.0f} ns: exp(-t/tau) = {np.exp(-s):.4f}, "
          f"transfer factor = {factor:.4f}, S = {np.exp(-s) * factor:.5f}")

s_efold = ((np.sqrt(b ** 2 + 4) - b) / 2) ** 2
check_sampled(np.exp(-(1 + rates_3d) * s_efold), np.exp(-1))
print(f"1/e time of the donor = {tau_ns * s_efold:.3f} ns")
print(f"time of equal exponents = {tau_ns * b ** 2:.3f} ns")

donor_yield = 1 - np.sqrt(np.pi) / 2 * b * erfcx(b / 2)
mean, error = check_sampled(1 / (1 + rates_3d), donor_yield)
print(f"relative donor yield: law {donor_yield:.4f}, "
      f"sampled {mean:.4f} +- {error:.4f}")
print(f"transfer efficiency = {1 - donor_yield:.4f}")

# ---- closest distance between donor and acceptor ----
a = contact_nm / R0_nm
for d in (1, 2, 3):
    for s in (1e-5, 1e-3, 1.0):
        u = s / a ** 6
        p = 1 - d / 6
        closed = (s ** (d / 6) * gamma(p) * gammainc(p, u)
                  + a ** d * np.expm1(-u))
        assert abs(radial_integral(s, d, a) / closed - 1) < 1e-7
    s_early = 1e-3 * a ** 6
    early = radial_integral(s_early, d, a) / s_early
    assert abs(early / (d / (6 - d) * a ** (d - 6)) - 1) < 1e-3
late_ratio = np.exp(c3 * (radial_integral(1.0, 3)
                          - radial_integral(1.0, 3, a)))
assert abs(late_ratio - np.exp(c3 * a ** 3)) < 1e-6
print(f"closest distance = {contact_nm:.1f} nm")
print(f"  crossover time tau*(a/R0)^6 = {1e3 * tau_ns * a ** 6:.3f} ps")
print(f"  initial mean transfer rate, d=3 = {c3 * early / tau_ns:.2f} ns^-1")
print(f"  late-time factor on S, d=3 = {late_ratio:.5f}")

# ---- frozen isotropic dipoles in three dimensions ----
grid = (np.arange(100) + 0.5) / 100
x, z, phi = np.meshgrid(2 * grid - 1, 2 * grid - 1, 2 * np.pi * grid,
                        indexing="ij")
projection = np.sqrt((1 - x ** 2) * (1 - z ** 2)) * np.cos(phi) + x * z
kappa_grid = np.mean(np.abs(z - 3 * x * projection))
kappa_mean = 0.5 + np.arcsinh(np.sqrt(3)) / (4 * np.sqrt(3))
assert abs(kappa_grid - kappa_mean) < 1e-3  # midpoint rule across a kink
reduction = np.sqrt(1.5) * kappa_mean
frozen_rates = sample_total_rates(3, c3, rng, frozen_dipoles=True)
for t in times_ns:
    s = t / tau_ns
    frozen_law = np.exp(-reduction * b * np.sqrt(s))
    mean, error = check_sampled(np.exp(-frozen_rates * s), frozen_law)
    if t == tau_ns:
        print(f"frozen dipoles: mean |kappa| = {kappa_mean:.4f}, "
              f"factor on b = {reduction:.4f}")
        print(f"  transfer factor at t=tau: law {frozen_law:.4f}, "
              f"sampled {mean:.4f} +- {error:.4f}")

print("PASS")
```

Output:

```
R0 = 5.0 nm, tau = 4.0 ns
d=1: time exponent by quadrature = 0.16667, Gamma(1-d/6) = 1.12879
d=2: time exponent by quadrature = 0.33333, Gamma(1-d/6) = 1.35412
d=3: time exponent by quadrature = 0.50000, Gamma(1-d/6) = 1.77245
d=4: time exponent by quadrature = 0.66667, Gamma(1-d/6) = 2.67894
d=5: time exponent by quadrature = 0.83333, Gamma(1-d/6) = 5.56632
d=6, t=tau: growth per doubling of outer radius = 4.1589
N=10: transfer factor at t=tau, d=3 = 0.389137
N=100: transfer factor at t=tau, d=3 = 0.394703
N=1000: transfer factor at t=tau, d=3 = 0.395260
N=infinity: transfer factor = 0.395322
N*ln(finite/limit) at N=1000 = -0.1565, predicted -0.1565
d=1: density = 0.050 nm^-1, c = 0.5000
  transfer factor at t=tau: law 0.5687, sampled 0.5760 +- 0.0032
d=2: density = 0.010 nm^-2, c = 0.7854
  transfer factor at t=tau: law 0.3452, sampled 0.3433 +- 0.0027
d=3: density = 0.001 nm^-3, c = 0.5236
  transfer factor at t=tau: law 0.3953, sampled 0.3938 +- 0.0024
d=3: b = 0.9281, b/sqrt(tau) = 0.4640 ns^-1/2
t = 1 ns: exp(-t/tau) = 0.7788, transfer factor = 0.6287, S = 0.48967
t = 4 ns: exp(-t/tau) = 0.3679, transfer factor = 0.3953, S = 0.14543
t = 16 ns: exp(-t/tau) = 0.0183, transfer factor = 0.1563, S = 0.00286
1/e time of the donor = 1.630 ns
time of equal exponents = 3.445 ns
relative donor yield: law 0.4781, sampled 0.4768 +- 0.0021
transfer efficiency = 0.5219
closest distance = 1.0 nm
  crossover time tau*(a/R0)^6 = 0.256 ps
  initial mean transfer rate, d=3 = 16.36 ns^-1
  late-time factor on S, d=3 = 1.00420
frozen dipoles: mean |kappa| = 0.6901, factor on b = 0.8452
  transfer factor at t=tau: law 0.4564, sampled 0.4511 +- 0.0025
PASS
```
